# Why strain switches phosphorene's preferred electron-transport direction by 90 degrees: verification in Python

```python
# Result under test: axial strain exchanges two conduction edges at Gamma.
# Edge 1 is light along x (armchair), edge 2 along y (zigzag).
# With delta = E2-E1, the conductivities along x and y are equal at
# delta* = kT ln[(exp(n1/N1)-1)/(exp(n2/N2)-1)], where
# n1 tau1 (1/m1x-1/m1y) = n2 tau2 (1/m2y-1/m2x), n1+n2=n,
# N_i = sqrt(m_ix m_iy) kT/(pi hbar^2). Masses below are in units of m0.
# Energies are in eV, lengths in nm, sheet densities in nm^-2.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import hbar, m_e, e, k as boltz, epsilon_0

C = hbar**2 / (2*m_e*e) * 1e18       # hbar^2/(2 m0), eV nm^2

# ---- Symmetry of momentum coupling on the puckered phosphorus lattice ----
def lattice_coupling(strain_y=0.0, shear=0.0):
    a, b, u, h = 0.438, 0.331, 0.083, 0.105
    atoms = np.array([[u*a, 0, h], [-u*a, 0, -h],
                      [(0.5-u)*a, b/2, h], [(0.5+u)*a, b/2, -h]])
    deform = np.array([[1, shear, 0], [shear, 1+strain_y, 0], [0, 0, 1]])
    ham = np.kron(np.eye(4), np.diag([-17., -9., -9., -9.])).astype(complex)
    vel = np.zeros((2, 16, 16), complex)
    bonds = 0
    for i in range(4):
        for j in range(4):
            for p in range(-2, 3):
                for q in range(-2, 3):
                    d = deform @ (atoms[j]-atoms[i]+np.array([p*a, q*b, 0]))
                    length = np.linalg.norm(d)
                    if length < 1e-9 or length > 0.28:
                        continue
                    bonds += 1
                    c = d/length
                    block = np.zeros((4, 4))
                    block[0, 0] = -1.32
                    block[0, 1:] = 1.42*c
                    block[1:, 0] = -1.42*c
                    block[1:, 1:] = 2.85*np.outer(c, c)-0.63*np.eye(3)
                    block *= 2*C/length**2
                    si, sj = slice(4*i, 4*i+4), slice(4*j, 4*j+4)
                    ham[si, sj] += block
                    for axis in range(2):
                        vel[axis, si, sj] += 1j*d[axis]*block
    assert bonds == 12
    energy, states = np.linalg.eigh(ham)
    assert np.min(np.diff(energy)) > 1e-6
    vx, vy = [np.abs(states.conj().T @ v @ states) for v in vel]
    return np.max(vx*vy), np.max(vx), np.max(vy)

both0, vxmax, vymax = lattice_coupling()
both_axial = lattice_coupling(strain_y=0.05)[0]
both_shear = lattice_coupling(shear=0.02)[0]
assert vxmax > 0.01 and vymax > 0.01
assert both0 < 1e-8 and both_axial < 1e-8 and both_shear > 1e-4

# ---- Plane-wave crystal: mass anisotropy and exchange of two Gamma levels ----
# These levels are not conduction edges: the lower one's band lies far lower
# at the zone corner than at Gamma.
grid = np.array([(i, j) for i in range(-3, 4) for j in range(-3, 4)])
cell_x, cell_y = 0.50, 0.48
reflect_x = np.array([np.where((grid == [-i, j]).all(1))[0][0]
                      for i, j in grid])

def potential(shear_part=0.0):
    comp = {(2, 0): -1.5, (-2, 0): -1.5, (0, 2): -1.5, (0, -2): -1.5,
            (1, 0): 0.3, (-1, 0): 0.3, (0, 1): 0.3, (0, -1): 0.3,
            (1, 1): 0.3+shear_part, (-1, -1): 0.3+shear_part,
            (1, -1): 0.3-shear_part, (-1, 1): 0.3-shear_part}
    return np.array([[comp.get(tuple(g-q), 0.0) for q in grid] for g in grid])

V_AXIAL, V_SHEAR = potential(), potential(0.01)

def wavevectors(strain):
    return 2*np.pi*grid/np.array([cell_x, cell_y*(1+strain)])

def crystal(strain, kvec=(0., 0.), pot=V_AXIAL):
    q = wavevectors(strain)+np.array(kvec)
    return np.linalg.eigh(np.diag(C*np.sum(q*q, axis=1))+pot)

def signed_gap(strain):
    energy, states = crystal(strain)
    c = states[:, 3]
    sign = 1 if c @ c[reflect_x] < 0 else -1
    return sign*(energy[4]-energy[3])

def masses_curvature(strain, band=3):
    step = 0.01
    e0 = crystal(strain)[0][band]
    return np.array([C*step**2/(crystal(strain, step*np.eye(2)[ax])[0][band]-e0)
                     for ax in range(2)])

def masses_coupling(strain, band=3):
    energy, states = crystal(strain)
    q = wavevectors(strain)
    result = []
    for ax in range(2):
        mom = 2*C*(states.T @ (q[:, ax]*states[:, band]))
        total = sum(mom[n]**2/(C*(energy[band]-energy[n]))
                    for n in range(len(energy)) if n != band)
        result.append(1/(1+total))
    return np.array(result)

toy_cross = brentq(signed_gap, 0.0, 0.09)
assert abs(signed_gap(toy_cross)) < 1e-7
toy_before, toy_after = masses_curvature(0.0), masses_curvature(2*toy_cross)
assert np.allclose(toy_before, masses_coupling(0.0), rtol=2e-3)
assert np.allclose(toy_after, masses_coupling(2*toy_cross), rtol=2e-3)
assert toy_before[0] < 0.3 < toy_before[1]
assert toy_after[1] < 0.3 < toy_after[0]
toy_e, toy_states = crystal(0.0)
toy_slopes = []
for band in (3, 4):
    slope = (crystal(1e-4)[0][band]-crystal(-1e-4)[0][band])/2e-4
    kinetic_y = C*np.sum((wavevectors(0)[:, 1]*toy_states[:, band])**2)
    assert abs(slope+2*kinetic_y) < 1e-4*max(1, abs(slope))
    toy_slopes.append(slope)
assert toy_slopes[1] < toy_slopes[0]
shear_gap = min(np.diff(crystal(s, pot=V_SHEAR)[0][3:5])[0]
                for s in np.linspace(0, 0.09, 91))
assert shear_gap > 0.02

# ---- Two-edge transport model: rough phosphorene-like inputs ----
M1, M2 = np.array([0.17, 1.1]), np.array([0.9, 0.2])
T, density, tau = 300.0, 0.05, 20e-15
gap0, closing_rate = 0.25, 5.0
KT = boltz*T/e
A1, A2 = 1/M1[0]-1/M1[1], 1/M2[1]-1/M2[0]
G1, G2 = [np.sqrt(np.prod(m))/(2*np.pi*C) for m in (M1, M2)]

def closed_delta(n=density, kt=KT, tau_ratio=1.0):
    n1 = n*A2*tau_ratio/(A1+A2*tau_ratio)
    n2 = n-n1
    return kt*(np.log(np.expm1(n1/(G1*kt)))-np.log(np.expm1(n2/(G2*kt))))

def populations(delta):
    def fill(mu):
        return np.array([G1*KT*np.logaddexp(0, mu/KT),
                         G2*KT*np.logaddexp(0, (mu-delta)/KT)])
    mu = brentq(lambda z: fill(z).sum()-density,
                min(0, delta)-1, max(0, delta)+1)
    return fill(mu), mu

def inverse_mass(delta):
    n12 = populations(delta)[0]
    return (n12[0]/M1+n12[1]/M2)/density

# Direct Boltzmann integration over k, with optional mixing of the edges.
DK = 0.02
kk = (np.arange(200)+0.5)*DK
KX, KY = np.meshgrid(kk, kk, indexing="ij")
WEIGHT = 4*2*DK**2/(4*np.pi**2)

def boltzmann(delta, n=density, second=M2, quadratic=0.0, linear=0.0):
    e1 = C*(KX**2/M1[0]+KY**2/M1[1])
    e2 = delta+C*(KX**2/second[0]+KY**2/second[1])
    mix = 2*C*quadratic*KX*KY+linear*KY
    half = (e1-e2)/2
    root = np.sqrt(half**2+mix**2)+1e-15
    bands = [(e1+e2)/2+s*root for s in (1, -1)]
    def count(mu):
        return WEIGHT*sum(np.sum(1/(np.exp((b-mu)/KT)+1)) for b in bands)
    mu = brentq(lambda z: count(z)-n, min(0, delta)-1, max(0, delta)+1)
    out = []
    for ax, kcomp in enumerate((KX, KY)):
        d1, d2 = 2*C*kcomp/M1[ax], 2*C*kcomp/second[ax]
        dmix = 2*C*quadratic*(KY if ax == 0 else KX)+(linear if ax == 1 else 0)
        total = 0.0
        for s, b in zip((1, -1), bands):
            v = (d1+d2)/2+s*(half*(d1-d2)/2+mix*dmix)/root
            total += np.sum(v*v/(4*KT*np.cosh((b-mu)/(2*KT))**2))
        out.append(WEIGHT*total/(2*C*n))
    return np.array(out)

def direct_crossing(**options):
    def difference(delta):
        s = boltzmann(delta, **options)
        return s[0]-s[1]
    return brentq(difference, -0.2, 0.2, xtol=1e-8)

def to_strain(delta):
    return (gap0-delta)/closing_rate

delta_star = closed_delta()
strain_star = to_strain(delta_star)
delta_direct = direct_crossing()
assert abs(delta_star-delta_direct) < 1e-5
for delta in (0.25, 0.03, -0.10):
    assert np.allclose(inverse_mass(delta), boltzmann(delta), rtol=1e-4)
anis1, anis2 = [abs(np.log(m[0]/m[1])) for m in (M1, M2)]
delta_dilute = KT*np.log(np.sinh(anis2/2)/np.sinh(anis1/2))
assert abs(delta_dilute-direct_crossing(n=1e-4)) < 1e-4
for delta in (0.25, 0.0, -0.25):     # both edges light along x: axis stays x
    parallel = boltzmann(delta, second=M2[::-1])
    assert parallel[0] > parallel[1]

# ---- Scattering between edges: equal short-range matrix elements ----
def scattering_balance(delta, shared):
    mu = populations(delta)[1]
    energy = np.linspace(min(0, delta), 1.0, 40001)
    minus_df = 1/(4*KT*np.cosh((energy-mu)/(2*KT))**2)
    rate = G1*(energy >= 0)+G2*(energy >= delta) if shared else 1.0
    integrand = (G1*A1*np.maximum(energy, 0)
                 - G2*A2*np.maximum(energy-delta, 0))*minus_df/rate
    return np.sum(integrand)*(energy[1]-energy[0])

assert abs(brentq(scattering_balance, -0.2, 0.2, args=(False,))-delta_star) < 1e-5
delta_scatter = brentq(scattering_balance, -0.2, 0.2, args=(True,))
delta_quad = direct_crossing(quadratic=1.0)
delta_lin = direct_crossing(linear=0.05)

# ---- Preferred axis, with and without a tilt of edge 1 ----
def preferred_angle(strain, tilt_deg):
    n12 = populations(gap0-closing_rate*strain)[0]
    t = np.radians(tilt_deg)
    rot = np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])
    tensor = n12[0]*rot@np.diag(1/M1)@rot.T+n12[1]*np.diag(1/M2)
    vec = np.linalg.eigh(tensor)[1][:, -1]
    return np.degrees(np.arctan2(vec[1], vec[0])) % 180

assert abs(np.sin(np.radians(preferred_angle(strain_star-1e-4, 0)))) < 1e-8
assert abs(preferred_angle(strain_star+1e-4, 0)-90) < 1e-6
assert 40 < preferred_angle(strain_star, 2) < 50

def ratio(strain):
    s = inverse_mass(gap0-closing_rate*strain)
    return s[0]/s[1]

strain_two = brentq(lambda s: ratio(s)-2, 0, 0.15)
strain_half = brentq(lambda s: ratio(s)-0.5, 0, 0.15)

# ---- Sizes of neglected effects and mechanical load ----
n_star, mu_star = populations(delta_star)
x = np.linspace(0, 1, 40001)
fermi = 1/(np.exp((x-mu_star)/KT)+1)
mean_energy = np.sum(x*fermi)/np.sum(fermi)
transport_gap, stiffness, failure_strain = 2.0, 100.0, 0.25
substrate_mm = 0.10
gate_field = e*density*1e18/(3.9*epsilon_0)/1e8

print("SYMMETRY AND PLANE-WAVE CRYSTAL (levels at Gamma only)")
print(f"max |vx||vy|: unstrained {both0:.1e}, 5% axial {both_axial:.1e} (eV nm)^2")
print(f"max |vx||vy|: tensor shear 0.02 {both_shear:.3f} (eV nm)^2")
print(f"Gamma-level separation at zero strain: {signed_gap(0):.3f} eV")
print(f"Gamma-level slopes with y strain: {toy_slopes[0]:.2f}, {toy_slopes[1]:.2f} eV/strain")
print(f"Gamma-level crossing strain: {100*toy_cross:.2f} %")
print(f"lower Gamma-level masses x,y before: {toy_before[0]:.3f}, {toy_before[1]:.3f} m0")
print(f"lower Gamma-level masses x,y after: {toy_after[0]:.3f}, {toy_after[1]:.3f} m0")
print(f"smallest gap with shear potential 0.01 eV: {shear_gap:.4f} eV")
print("PHOSPHORENE-LIKE CHANNEL (rough inputs)")
print(f"edge 1 masses x,y: {M1[0]:.2f}, {M1[1]:.2f} m0")
print(f"edge 2 masses x,y: {M2[0]:.2f}, {M2[1]:.2f} m0")
print(f"T = {T:.0f} K, kT = {1000*KT:.2f} meV, tau = {tau*1e15:.0f} fs")
print(f"sheet density = {density*1e14:.2e} cm^-2")
print(f"initial separation = {gap0:.2f} eV; closing rate = {closing_rate:.1f} eV/strain")
print(f"N1, N2 = {G1*KT*1e14:.3e}, {G2*KT*1e14:.3e} cm^-2")
print(f"A1, A2 = {A1:.3f}, {A2:.3f} 1/m0")
print("strain %, E2-E1 meV, edge-2 share %, mobility x, y cm2/Vs, x/y")
for strain in (0.0, 0.03, 0.05, strain_star, 0.06, 0.08):
    delta = gap0-closing_rate*strain
    share = populations(delta)[0][1]/density
    mob = e*tau/m_e*1e4*inverse_mass(delta)
    print(f"{100*strain:.2f}, {1000*delta:.1f}, {100*share:.2f}, "
          f"{mob[0]:.1f}, {mob[1]:.1f}, {mob[0]/mob[1]:.3f}")
print(f"band edges cross at {100*gap0/closing_rate:.3f} % strain")
print(f"isotropic point: delta* = {1000*delta_star:.3f} meV, strain = {100*strain_star:.3f} %")
print(f"direct k-space crossing: delta = {1000*delta_direct:.3f} meV")
print(f"dilute-limit delta* = {1000*delta_dilute:.3f} meV")
print(f"populations at isotropic point: {n_star[0]*1e14:.3e}, {n_star[1]*1e14:.3e} cm^-2")
print(f"x/y ratio 2 at {100*strain_two:.2f} %, ratio 1/2 at {100*strain_half:.2f} %")
print("edge 1 tilted by 2 deg: preferred angle from x (strains rounded; middle row is the exact isotropic point)")
for offset in (-0.005, 0.0, 0.005):
    print(f"  strain {100*(strain_star+offset):.2f} %: "
          f"{preferred_angle(strain_star+offset, 2):.1f} deg")
print("NEGLECTED EFFECTS AND MECHANICS")
for r in (0.5, 2.0):
    print(f"tau2/tau1 = {r:.1f}: crossing at {100*to_strain(closed_delta(tau_ratio=r)):.2f} %")
print(f"short-range scattering between edges: crossing at {100*to_strain(delta_scatter):.2f} %")
print(f"quadratic mixing hbar^2 kx ky/m0, intraband velocities only: crossing at {100*to_strain(delta_quad):.2f} %")
print(f"linear mixing 0.05 eV nm times ky, intraband velocities only: crossing at {100*to_strain(delta_lin):.2f} %")
print(f"400 K: crossing at {100*to_strain(closed_delta(kt=boltz*400/e)):.2f} %")
print(f"edge-1 mean kinetic energy at crossing: {1000*mean_energy:.1f} meV")
print(f"nonparabolicity scale 2E/gap (not the transport-mass rise) for a {transport_gap:.0f} eV gap: {200*mean_energy/transport_gap:.1f} %")
print(f"0.5% strain variation shifts E2-E1 by {1000*closing_rate*0.005:.0f} meV")
print(f"gate field in oxide of relative permittivity 3.9: {gate_field:.2f} MV/cm")
print(f"sheet tension for stiffness {stiffness:.0f} N/m: {stiffness*strain_star:.2f} N/m")
print(f"bend radius of {substrate_mm:.2f} mm substrate: {substrate_mm/(2*strain_star):.2f} mm")
print(f"fraction of rough ideal failure strain {100*failure_strain:.0f}%: {strain_star/failure_strain:.2f}")
print("verified")
```

Running it gives:

```
SYMMETRY AND PLANE-WAVE CRYSTAL (levels at Gamma only)
max |vx||vy|: unstrained 2.7e-15, 5% axial 3.8e-15 (eV nm)^2
max |vx||vy|: tensor shear 0.02 0.277 (eV nm)^2
Gamma-level separation at zero strain: 0.498 eV
Gamma-level slopes with y strain: -0.44, -13.17 eV/strain
Gamma-level crossing strain: 4.17 %
lower Gamma-level masses x,y before: 0.104, 1.052 m0
lower Gamma-level masses x,y after: 1.063, 0.112 m0
smallest gap with shear potential 0.01 eV: 0.0349 eV
PHOSPHORENE-LIKE CHANNEL (rough inputs)
edge 1 masses x,y: 0.17, 1.10 m0
edge 2 masses x,y: 0.90, 0.20 m0
T = 300 K, kT = 25.85 meV, tau = 20 fs
sheet density = 5.00e+12 cm^-2
initial separation = 0.25 eV; closing rate = 5.0 eV/strain
N1, N2 = 4.670e+12, 4.582e+12 cm^-2
A1, A2 = 4.973, 3.889 1/m0
strain %, E2-E1 meV, edge-2 share %, mobility x, y cm2/Vs, x/y
0.00, 250.0, 0.01, 206.9, 32.0, 6.467
3.00, 100.0, 3.41, 201.2, 36.9, 5.455
5.00, 0.0, 49.52, 123.8, 103.2, 1.199
5.18, -8.9, 56.12, 112.7, 112.7, 1.000
6.00, -50.0, 82.20, 69.0, 150.3, 0.459
8.00, -150.0, 99.45, 40.0, 175.1, 0.229
band edges cross at 5.000 % strain
isotropic point: delta* = -8.860 meV, strain = 5.177 %
direct k-space crossing: delta = -8.860 meV
dilute-limit delta* = -6.852 meV
populations at isotropic point: 2.194e+12, 2.806e+12 cm^-2
x/y ratio 2 at 4.49 %, ratio 1/2 at 5.90 %
edge 1 tilted by 2 deg: preferred angle from x (strains rounded; middle row is the exact isotropic point)
  strain 4.68 %: 3.8 deg
  strain 5.18 %: 46.0 deg
  strain 5.68 %: 88.3 deg
NEGLECTED EFFECTS AND MECHANICS
tau2/tau1 = 0.5: crossing at 5.63 %
tau2/tau1 = 2.0: crossing at 4.71 %
short-range scattering between edges: crossing at 5.16 %
quadratic mixing hbar^2 kx ky/m0, intraband velocities only: crossing at 5.23 %
linear mixing 0.05 eV nm times ky, intraband velocities only: crossing at 5.55 %
400 K: crossing at 5.22 %
edge-1 mean kinetic energy at crossing: 29.0 meV
nonparabolicity scale 2E/gap (not the transport-mass rise) for a 2 eV gap: 2.9 %
0.5% strain variation shifts E2-E1 by 25 meV
gate field in oxide of relative permittivity 3.9: 2.32 MV/cm
sheet tension for stiffness 100 N/m: 5.18 N/m
bend radius of 0.10 mm substrate: 0.97 mm
fraction of rough ideal failure strain 25%: 0.21
verified
```
